# When nucleation at a nanowire droplet's triple line has the lower barrier: a program that tests the result

```python
"""
Result under test: a one-layer nucleus at the triple line of a droplet on a
nanowire has, to first order in the layer height, a lower barrier than one
inside the solid-liquid interface iff
    gamma_SV < gamma_SL + gamma_LV*sin(beta).
gamma_SV, gamma_SL: energies of the vertical nucleus wall against vapour, liquid
gamma_LV: liquid surface energy; beta: contact angle through the liquid
lam, Lam: energy per length of a nucleus edge in the liquid / on the triple line
drive: energy gained per area of new layer; R: wire radius; h: layer height
theta: in-plane angle of the nucleus at the wire edge, cos(theta) = -Lam/lam
Lengths in nm and energies in eV, except surface energies quoted in J/m2.
"""
import numpy as np
from scipy.constants import e, k as boltzmann
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize, minimize_scalar


# ---- Liquid area when only part of the contact line is lifted ----
def deformed_area(beta, lift, sharpness):
    """Area of a volume-conserving trial surface; wire radius is one."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    u = ((nodes + 1) / 2)[:, None]
    phi = (2 * np.pi * np.arange(128) / 128)[None, :]
    weight = (weights / 2)[:, None] * 2 * np.pi / 128
    bump = np.exp(sharpness * (np.cos(phi) - 1))
    bump_slope = -sharpness * np.sin(phi) * bump
    polar = beta * u
    zero = np.zeros_like(polar * phi)
    normal = np.array([np.sin(polar) * np.cos(phi),
                       np.sin(polar) * np.sin(phi), np.cos(polar) + zero])
    n_polar = np.array([np.cos(polar) * np.cos(phi),
                        np.cos(polar) * np.sin(phi), -np.sin(polar) + zero])
    n_phi = np.array([-np.sin(polar) * np.sin(phi),
                      np.sin(polar) * np.cos(phi), zero])
    sphere = 1 / np.sin(beta)
    bump_integral = 2 * np.pi * np.mean(bump)

    def measure(swell, height):
        radial = sphere + swell * (1 - u**2)
        point = radial * normal
        point[2] += height * bump * u**4
        d_u = -2 * swell * u * normal + radial * beta * n_polar
        d_u[2] += 4 * height * bump * u**3
        d_phi = radial * n_phi
        d_phi[2] += height * bump_slope * u**4
        cross = np.cross(d_u, d_phi, axis=0)
        area = np.sum(weight * np.sqrt(np.sum(cross**2, axis=0)))
        volume = np.sum(weight * np.sum(point * cross, axis=0)) / 3
        volume += (height * bump_integral - np.pi * sphere * np.cos(beta)) / 3
        return area, volume

    volume_0 = measure(0.0, 0.0)[1]
    swell = brentq(lambda c: measure(c, lift)[1] - volume_0, -0.1, 0.1,
                   xtol=1e-14)
    return measure(swell, lift)[0], bump_integral


area_errors = []
for angle in (90, 115, 145):
    b = np.radians(angle)
    for sharpness in (0.0, 6.0):
        plus, arc = deformed_area(b, 1e-3, sharpness)
        minus, arc = deformed_area(b, -1e-3, sharpness)
        slope = (plus - minus) / 2e-3
        area_errors.append(abs(slope / (-np.sin(b) * arc) - 1))
assert max(area_errors) < 1e-4


# ---- Barrier ratio from free polygonal shapes at a straight edge ----
def barrier_ratio(edge_ratio):
    theta = np.arccos(-edge_ratio)
    return (theta - np.sin(theta) * np.cos(theta)) / np.pi


def polygon_ratio(edge_ratio, count=40):
    phi = np.linspace(0, np.pi / 2, count + 1)

    def ratio(log_radius):
        radius = np.exp(log_radius)
        x, y = radius * np.cos(phi), radius * np.sin(phi)
        half_edge = np.sum(np.hypot(np.diff(x), np.diff(y)))
        half_edge += edge_ratio * radius[0]
        half_area = np.sum(x[:-1] * y[1:] - x[1:] * y[:-1]) / 2
        return half_edge**2 / (2 * np.pi * half_area)

    fit = minimize(ratio, np.zeros(count + 1), method="L-BFGS-B",
                   options={"maxiter": 1500, "maxfun": 200000,
                            "ftol": 1e-13, "gtol": 1e-7})
    return fit.fun


polygon_errors = []
for edge_ratio in (-0.3, 0.2, 0.8):
    error = polygon_ratio(edge_ratio) / barrier_ratio(edge_ratio) - 1
    # Polygons can only overestimate the smooth minimum.
    assert -1e-7 < error < 5e-3
    polygon_errors.append(error)
assert polygon_ratio(1.2) > 1


# ---- Nuclei touching the curved edge of a round wire ----
def lens_geometry(r, d, R):
    """Disc of radius r, centre at distance d, cut by the wire disc R."""
    at_nucleus = np.arccos(np.clip((d*d + r*r - R*R) / (2*d*r), -1, 1))
    at_wire = np.arccos(np.clip((d*d + R*R - r*r) / (2*d*R), -1, 1))
    area = r*r * (at_nucleus - np.sin(at_nucleus) * np.cos(at_nucleus))
    area += R*R * (at_wire - np.sin(at_wire) * np.cos(at_wire))
    return 2 * r * at_nucleus, 2 * R * at_wire, area


def lens_energy(r, d, R, lam, Lam, drive):
    inner, wall, area = lens_geometry(r, d, R)
    return lam * inner + Lam * wall - drive * area


def best_excess(edge_ratio, R=10.0):
    """Lowest edge energy at area pi, relative to an untouched unit disc."""
    values = []
    for r in 1 + np.geomspace(1e-5, 0.05, 80):
        d = brentq(lambda q: lens_geometry(r, q, R)[2] - np.pi,
                   R - r, R + r, xtol=1e-13)
        inner, wall, area = lens_geometry(r, d, R)
        values.append(inner + edge_ratio * wall - 2 * np.pi)
    return min(values)


excess_below, excess_above = best_excess(0.97), best_excess(1.03)
assert excess_below < -1e-3
assert excess_above > 0

# ---- Example inputs: rough values for gold-catalysed GaAs wires ----
R, temperature, beta_deg = 20.0, 850.0, 115.0
gamma_SV, gamma_SL, gamma_LV = 1.0, 0.5, 1.0
dmu, lattice = 0.30, 0.565
arsenic_fraction, liquid_atom_volume = 0.01, 0.017
beta = np.radians(beta_deg)
to_eV = 1e-18 / e
kT = boltzmann * temperature / e
h = lattice / np.sqrt(3)
pair_volume = lattice**3 / 4
pair_area = pair_volume / h
drive = dmu / pair_area
lam = gamma_SL * to_eV * h
threshold = gamma_SL + gamma_LV * np.sin(beta)
Gamma = gamma_SV - gamma_LV * np.sin(beta)
Lam = Gamma * to_eV * h
r_star = lam / drive
G_centre = np.pi * lam**2 / drive
theta = np.arccos(-Lam / lam)
ratio = barrier_ratio(Lam / lam)
G_line = ratio * G_centre
contact = 2 * r_star * np.sin(theta)
pairs_centre = np.pi * r_star**2 / pair_area
pairs_line = ratio * pairs_centre
beta_limit = 180 - np.degrees(np.arcsin((gamma_SV - gamma_SL) / gamma_LV))

# The inner barrier is also found by direct maximisation over disc radius.
top = minimize_scalar(lambda r: -(2*np.pi*r*lam - np.pi*r*r*drive),
                      bounds=(0, 5), method="bounded")
assert abs(-top.fun / G_centre - 1) < 1e-8

# The curved-edge nucleus must be stationary in both shape variables.
d_star = np.sqrt(R**2 + r_star**2 + 2 * R * r_star * np.cos(theta))
G_curved = lens_energy(r_star, d_star, R, lam, Lam, drive)
step = 1e-4
grad_r = (lens_energy(r_star + step, d_star, R, lam, Lam, drive)
          - lens_energy(r_star - step, d_star, R, lam, Lam, drive)) / (2*step)
grad_d = (lens_energy(r_star, d_star + step, R, lam, Lam, drive)
          - lens_energy(r_star, d_star - step, R, lam, Lam, drive)) / (2*step)
assert max(abs(grad_r), abs(grad_d)) < 1e-4
assert G_curved < G_centre


# ---- Full layer added, or contact line moved down the sidewall ----
def cap_volume(b):
    c = np.cos(b)
    return np.pi * R**3 * (2 - 3*c + c**3) / (3 * np.sin(b)**3)


def cap_area(b):
    return 2 * np.pi * R**2 / (1 + np.cos(b))


def cap_change(rise):
    target = cap_volume(beta) - np.pi * R**2 * rise
    new_beta = brentq(lambda b: cap_volume(b) - target, 1.0, 2.8, xtol=1e-14)
    return cap_area(new_beta) - cap_area(beta)


first_order = 2 * np.pi * R * h * np.sin(beta)
layer_error = cap_change(h) / (-first_order) - 1
slide_error = cap_change(-h) / first_order - 1
assert max(abs(layer_error), abs(slide_error)) < 0.01
# Energy change when the line moves down by h and liquid wets the sidewall.
slide_cost = (2*np.pi*R*h*(gamma_SL - gamma_SV)
              + gamma_LV*cap_change(-h)) * to_eV
assert slide_cost > 0

# ---- Small-slope distortion energy, smoothed step; abrupt costs more ----
wave = 2.0
y = np.linspace(0, 15 / wave, 4001)
dy = y[1] - y[0]
bands = np.zeros((3, len(y) - 2))
bands[0, 1:] = bands[2, :-1] = -1 / dy**2
bands[1] = 2 / dy**2 + wave**2
source = np.zeros(len(y) - 2)
source[0] = 1 / dy**2
f = np.concatenate(([1.0], solve_banded((1, 1), bands, source), [0.0]))
mode_energy = 0.5 * np.sum(np.diff(f)**2) / dy
mode_energy += 0.5 * wave**2 * dy * (np.sum(f**2) - 0.5 * f[0]**2)
assert abs(mode_energy / (wave / 2) - 1) < 1e-3

width = h
normal_shift = h * abs(np.cos(beta))
distortion = (gamma_LV * to_eV * normal_shift**2
              * np.log(1 + contact**2 / width**2) / (2 * np.pi))
length, count = 400.0, 2**15
x = (np.arange(count) - count // 2) * length / count
profile = normal_shift / np.pi * (np.arctan(2 * (x + contact/2) / width)
                                  - np.arctan(2 * (x - contact/2) / width))
amplitude = np.fft.fft(profile) / count
waves = 2 * np.pi * np.fft.fftfreq(count, length / count)
fourier_sum = (gamma_LV * to_eV * length / 2
               * np.sum(np.abs(waves) * np.abs(amplitude)**2))
assert abs(fourier_sum / distortion - 1) < 0.01


# ---- Faceted nucleus: equilateral triangle with one side on the edge ----
def triangle_barrier(edge_sum):
    fit = minimize_scalar(lambda a: -(edge_sum*a - drive*np.sqrt(3)*a*a/4),
                          bounds=(0, 20), method="bounded")
    return -fit.fun


triangle_centre = triangle_barrier(3 * lam)
triangle_line = triangle_barrier(2 * lam + Lam)
triangle_ratio = triangle_line / triangle_centre
assert abs(triangle_ratio - ((2 + Lam / lam) / 3)**2) < 1e-7

# ---- Number of sites and other neglected effects ----
site_ratio = (np.pi*R**2/pair_area) / (2*np.pi*R/np.sqrt(pair_area))


def log_rate_ratio(solid_vapour):
    edge_ratio = (solid_vapour - gamma_LV * np.sin(beta)) / gamma_SL
    gain = G_centre * (1 - barrier_ratio(edge_ratio))
    return gain / kT - np.log(site_ratio)


rate_crossover = brentq(log_rate_ratio, 0.6, threshold - 1e-9)
assert rate_crossover < threshold
laplace = 2 * gamma_LV * to_eV * np.sin(beta) / R * pair_volume
arsenic_atoms = arsenic_fraction * cap_volume(beta) / liquid_atom_volume
depletion = kT * pairs_centre / arsenic_atoms

# ---- Printed results ----
print(f"Largest relative error, liquid-area law: {max(area_errors):.1e}")
print(f"Largest relative excess, polygon barriers: {max(polygon_errors):.1e}")
print("Curved edge, wire radius = 10 nucleus radii, nucleus area fixed:")
print(f"  lowest edge excess at Lam/lam=0.97: {excess_below:.4f} lam*r")
print(f"  edge excess at shortest contact tried, Lam/lam=1.03: {excess_above:.4f} lam*r")
print("Inputs (rough, gold-catalysed GaAs):")
print(f"  wire radius {R:.1f} nm, temperature {temperature:.0f} K")
print(f"  contact angle {beta_deg:.1f} deg, sine {np.sin(beta):.4f}")
print(f"  gamma_SV {gamma_SV:.2f}, gamma_SL {gamma_SL:.2f}, "
      f"gamma_LV {gamma_LV:.2f} J/m2")
print(f"  driving energy {dmu:.2f} eV/pair, lattice constant {lattice:.3f} nm")
print(f"1 J/m2 = {to_eV:.4f} eV/nm2; kT = {kT:.5f} eV")
print(f"Layer height {h:.4f} nm; area per pair {pair_area:.4f} nm2")
print(f"Driving energy per layer area: {drive:.4f} eV/nm2")
print(f"Threshold for gamma_SV: {threshold:.4f} J/m2")
print(f"Effective triple-line wall energy Gamma: {Gamma:.4f} J/m2")
print(f"Margin gamma_SV - threshold: {gamma_SV - threshold:.4f} J/m2")
print(f"Edge energies: lam {lam:.4f}, Lam {Lam:.4f} eV/nm")
print(f"Lam/lam {Lam/lam:.4f}; in-plane angle {np.degrees(theta):.2f} deg")
print(f"Critical radius {r_star:.4f} nm; contact length {contact:.4f} nm")
print(f"Pairs in round nucleus: inner {pairs_centre:.2f}, "
      f"triple line {pairs_line:.2f}")
print(f"Inner barrier: {G_centre:.4f} eV = {G_centre/kT:.2f} kT")
print(f"Triple-line barrier: {G_line:.4f} eV = {G_line/kT:.2f} kT")
print(f"Barrier ratio {ratio:.4f}; reduction {G_centre-G_line:.4f} eV")
print(f"Largest contact angle meeting the condition: {beta_limit:.2f} deg")
print(f"Cost of moving the line down one layer: {slide_cost:.2f} eV")
print(f"Inner sites / triple-line sites: {site_ratio:.2f}")
print(f"gamma_SV at equal total rates (round nuclei, first order): {rate_crossover:.4f} J/m2")
print("gamma_SV (J/m2), barrier ratio, total rate line/inner (round nuclei, first order):")
for value in (0.8, 1.0, 1.2, 1.3, 1.5):
    if value < threshold:
        k_edge = (value - gamma_LV * np.sin(beta)) / gamma_SL
        print(f"  {value:.1f}  {barrier_ratio(k_edge):.4f}  "
              f"{np.exp(log_rate_ratio(value)):.3g}")
    else:
        print(f"  {value:.1f}  condition fails: no lower triple-line barrier")
print("Neglected effects:")
print(f"  small-slope liquid distortion, assumed step width {width:.3f} nm: {distortion:.4f} eV")
print(f"  wire curvature, barrier shift: {G_curved-G_line:.4f} eV")
print(f"  full-layer area law, relative error: {layer_error:.1e}")
print(f"  triangular nucleus: inner {triangle_centre:.4f} eV, "
      f"line {triangle_line:.4f} eV")
print(f"  triangular barrier ratio: {triangle_ratio:.4f}")
print(f"  Laplace term for a full pair-volume mismatch: {laplace:.4f} eV/pair")
print(f"  As fraction {arsenic_fraction:.2f}, liquid atom volume "
      f"{liquid_atom_volume:.3f} nm3 (rough)")
print(f"  driving-energy loss by depletion from one nucleus: {depletion:.1e} eV/pair")
print("verified")
```

It prints:

```
Largest relative error, liquid-area law: 1.6e-07
Largest relative excess, polygon barriers: 2.9e-04
Curved edge, wire radius = 10 nucleus radii, nucleus area fixed:
  lowest edge excess at Lam/lam=0.97: -0.0108 lam*r
  edge excess at shortest contact tried, Lam/lam=1.03: 0.0029 lam*r
Inputs (rough, gold-catalysed GaAs):
  wire radius 20.0 nm, temperature 850 K
  contact angle 115.0 deg, sine 0.9063
  gamma_SV 1.00, gamma_SL 0.50, gamma_LV 1.00 J/m2
  driving energy 0.30 eV/pair, lattice constant 0.565 nm
1 J/m2 = 6.2415 eV/nm2; kT = 0.07325 eV
Layer height 0.3262 nm; area per pair 0.1382 nm2
Driving energy per layer area: 2.1703 eV/nm2
Threshold for gamma_SV: 1.4063 J/m2
Effective triple-line wall energy Gamma: 0.0937 J/m2
Margin gamma_SV - threshold: -0.4063 J/m2
Edge energies: lam 1.0180, Lam 0.1908 eV/nm
Lam/lam 0.1874; in-plane angle 100.80 deg
Critical radius 0.4691 nm; contact length 0.9215 nm
Pairs in round nucleus: inner 5.00, triple line 3.09
Inner barrier: 1.5001 eV = 20.48 kT
Triple-line barrier: 0.9279 eV = 12.67 kT
Barrier ratio 0.6186; reduction 0.5722 eV
Largest contact angle meeting the condition: 150.00 deg
Cost of moving the line down one layer: 103.66 eV
Inner sites / triple-line sites: 26.90
gamma_SV at equal total rates (round nuclei, first order): 1.1886 J/m2
gamma_SV (J/m2), barrier ratio, total rate line/inner (round nuclei, first order):
  0.8  0.3657  1.63e+04
  1.0  0.6186  91.8
  1.2  0.8512  0.784
  1.3  0.9431  0.119
  1.5  condition fails: no lower triple-line barrier
Neglected effects:
  small-slope liquid distortion, assumed step width 0.326 nm: 0.0414 eV
  wire curvature, barrier shift: -0.0071 eV
  full-layer area law, relative error: 1.3e-03
  triangular nucleus: inner 2.4812 eV, line 1.3190 eV
  triangular barrier ratio: 0.5316
  Laplace term for a full pair-volume mismatch: 0.0255 eV/pair
  As fraction 0.01, liquid atom volume 0.017 nm3 (rough)
  driving-energy loss by depletion from one nucleus: 1.7e-05 eV/pair
verified
```
